\section{Hermiticity and time-reversal symmetry of the dynamical matrix}

\subsection{Premises and conventions}

A crystal has lattice vectors $\mathbf R_l$ and $n$ atoms in its primitive cell. Atom $\kappa$ has mass $M_\kappa$. Its displacement from equilibrium in cell $l$ has Cartesian components $u_{\kappa\alpha}(l)$. The pair $(\kappa,\alpha)$ is written as one index $\mu$, which takes $3n$ values, and $M_\mu$ means $M_\kappa$. The letters $\mu$ and $\nu$ are used for such pairs, and $\mathrm i$ is the imaginary unit. An asterisk denotes complex conjugation, $T$ transposition, and $\dagger$ both together.

The derivation rests on four premises.

\begin{enumerate}
\item Periodic boundary conditions join $N_c$ cells, so lattice vectors are counted modulo the periods of this large block. The allowed wavevectors $\mathbf q$ are real and make $e^{\mathrm i\mathbf q\cdot\mathbf R}$ periodic over the block. All lattice sums are then finite. If $\mathbf R$ belongs to the set of lattice vectors, so does $-\mathbf R$, and if $\mathbf q$ is allowed, so is $-\mathbf q$.
\item The crystal is nonmagnetic and no magnetic field is applied. The Lagrangian of the nuclei is taken to be unchanged when all velocities are reversed. This excludes terms linear in the velocities. The terms quadratic in the velocities are the kinetic energy of the nuclei, and the remainder is a potential energy $V$ that depends on the displacements.
\item $V$ is real and twice continuously differentiable. It has a local minimum at the equilibrium positions and is expanded there to second order.
\item $V$ is unchanged when the displacement pattern is shifted by a lattice vector.
\end{enumerate}

No rotation, reflection or inversion of the crystal is assumed.

\subsection{Three properties of the force constants}

The force constants are the second derivatives at equilibrium,
\begin{equation}
\Phi_{\mu\nu}(l,l')=\left.\frac{\partial^2 V}{\partial u_\mu(l)\,\partial u_\nu(l')}\right|_{0}.
\label{eq:phi}
\end{equation}
They are real because $V$ and the displacements are real:
\begin{equation}
\Phi_{\mu\nu}(l,l')^*=\Phi_{\mu\nu}(l,l').
\label{eq:real}
\end{equation}
The second derivatives are continuous, so the order of differentiation can be exchanged. This is the permutation symmetry
\begin{equation}
\Phi_{\mu\nu}(l,l')=\Phi_{\nu\mu}(l',l).
\label{eq:perm}
\end{equation}
By the fourth premise, the force constants depend on the two cells through $\mathbf R=\mathbf R_{l'}-\mathbf R_l$ alone, and they are written $\Phi_{\mu\nu}(\mathbf R)$. Exchanging the two cells reverses $\mathbf R$. Equation \eqref{eq:perm} therefore becomes
\begin{equation}
\Phi_{\nu\mu}(\mathbf R)=\Phi_{\mu\nu}(-\mathbf R).
\label{eq:permR}
\end{equation}

\subsection{The dynamical matrix}

The first derivatives of $V$ vanish at equilibrium, so the equations of motion are
\begin{equation}
M_\mu\ddot u_\mu(l)=-\sum_{l'\nu}\Phi_{\mu\nu}(\mathbf R_{l'}-\mathbf R_l)\,u_\nu(l').
\label{eq:motion}
\end{equation}
They are linear with real coefficients, so the real part of a complex solution is also a solution. Insert the plane wave
\begin{equation}
u_\mu(l)=M_\mu^{-1/2}\,e_\mu\,e^{\mathrm i(\mathbf q\cdot\mathbf R_l-\omega t)} .
\label{eq:wave}
\end{equation}
The left side of \eqref{eq:motion} becomes $-\omega^2M_\mu^{1/2}e_\mu$ times the exponential of \eqref{eq:wave}. On the right, replace $\mathbf R_{l'}$ by $\mathbf R_l+\mathbf R$ and sum over $\mathbf R$. Dividing by $-M_\mu^{1/2}$ and by the common exponential gives
\begin{equation}
\sum_\nu D_{\mu\nu}(\mathbf q)\,e_\nu=\lambda\,e_\mu,\qquad \lambda=\omega^2,
\label{eq:eig}
\end{equation}
with the dynamical matrix
\begin{equation}
D_{\mu\nu}(\mathbf q)=\frac{1}{\sqrt{M_\mu M_\nu}}\sum_{\mathbf R}\Phi_{\mu\nu}(\mathbf R)\,e^{\mathrm i\mathbf q\cdot\mathbf R}.
\label{eq:D}
\end{equation}
The phase in \eqref{eq:D} contains the lattice vector and not the positions of the atoms within the cell. For a reciprocal lattice vector $\mathbf G$ one has $e^{\mathrm i\mathbf G\cdot\mathbf R}=1$, hence $D(\mathbf q+\mathbf G)=D(\mathbf q)$.

\subsection{Transposition, conjugation and Hermiticity}

Exchange the indices in \eqref{eq:D}, apply \eqref{eq:permR}, and rename $-\mathbf R$ as $\mathbf R'$:
\begin{align}
D_{\nu\mu}(\mathbf q)
&=\frac{1}{\sqrt{M_\mu M_\nu}}\sum_{\mathbf R}\Phi_{\mu\nu}(-\mathbf R)\,e^{\mathrm i\mathbf q\cdot\mathbf R}\nonumber\\
&=\frac{1}{\sqrt{M_\mu M_\nu}}\sum_{\mathbf R'}\Phi_{\mu\nu}(\mathbf R')\,e^{-\mathrm i\mathbf q\cdot\mathbf R'}
=D_{\mu\nu}(-\mathbf q).
\end{align}
Permutation and translation symmetry thus give
\begin{equation}
D(\mathbf q)^T=D(-\mathbf q).
\label{eq:T}
\end{equation}
Next take the complex conjugate of \eqref{eq:D}. The force constants are real by \eqref{eq:real}, so conjugation changes the sign of the exponent and nothing else:
\begin{equation}
D(\mathbf q)^*=D(-\mathbf q).
\label{eq:C}
\end{equation}
Equations \eqref{eq:T} and \eqref{eq:C} together yield
\begin{equation}
D(\mathbf q)^\dagger=\left[D(\mathbf q)^T\right]^*=D(-\mathbf q)^*=D(\mathbf q).
\label{eq:H}
\end{equation}
The last step is \eqref{eq:C} with $\mathbf q$ replaced by $-\mathbf q$. Hermiticity therefore follows from permutation symmetry, translation symmetry and the reality of the force constants taken together.

\subsection{Real eigenvalues and real frequencies}

Let $e$ be a nonzero solution of \eqref{eq:eig}. Multiplication from the left by $e^\dagger$ gives $\lambda\,e^\dagger e=e^\dagger D e$. The right side is real, because $(e^\dagger De)^*=e^\dagger D^\dagger e=e^\dagger De$. Since $e^\dagger e>0$, the eigenvalue $\lambda$ is real. By the spectral theorem for Hermitian matrices, $D(\mathbf q)$ has $3n$ orthonormal eigenvectors $e(\mathbf qj)$ with real eigenvalues $\lambda_j(\mathbf q)$. They are numbered in ascending order, and degenerate eigenvalues are repeated.

The minimum of $V$ fixes the sign of $\lambda_j$. Define the complex pattern $w_\mu(l)=M_\mu^{-1/2}e_\mu e^{\mathrm i\mathbf q\cdot\mathbf R_l}$. Substitution of \eqref{eq:D} gives
\begin{equation}
\sum_{l\mu,\,l'\nu}w_\mu(l)^*\,\Phi_{\mu\nu}(\mathbf R_{l'}-\mathbf R_l)\,w_\nu(l')=N_c\,e^\dagger D(\mathbf q)\,e .
\label{eq:pos}
\end{equation}
Write $w=x+\mathrm iy$ with real $x$ and $y$. The force constants form a real symmetric matrix $\Phi$, so the cross terms $\mathrm i(x^T\Phi y-y^T\Phi x)$ cancel, and the left side equals $x^T\Phi x+y^T\Phi y$. Neither term is negative at a minimum. Hence $\lambda_j(\mathbf q)\ge0$, and the frequency is defined as the nonnegative root
\begin{equation}
\omega_j(\mathbf q)=\sqrt{\lambda_j(\mathbf q)} .
\end{equation}

\subsection{Opposite wavevectors}

Take the complex conjugate of $D(\mathbf q)e(\mathbf qj)=\lambda_j(\mathbf q)e(\mathbf qj)$. The eigenvalue is real, and \eqref{eq:C} replaces $D(\mathbf q)^*$ by $D(-\mathbf q)$:
\begin{equation}
D(-\mathbf q)\,e(\mathbf qj)^*=\lambda_j(\mathbf q)\,e(\mathbf qj)^* .
\label{eq:conj}
\end{equation}
Conjugation preserves orthonormality, since $[e(\mathbf qj)^*]^\dagger e(\mathbf qk)^*=[e(\mathbf qj)^\dagger e(\mathbf qk)]^*=\delta_{jk}$. The $3n$ conjugated vectors therefore form a complete set of eigenvectors of $D(-\mathbf q)$. The two matrices have the same eigenvalues with the same multiplicities, and ascending numbering gives
\begin{equation}
\omega_j(-\mathbf q)=\omega_j(\mathbf q).
\label{eq:even}
\end{equation}

The eigenvectors at $-\mathbf q$ are not fixed by the eigenvalue problem. Each may carry a phase factor, and degenerate ones may be mixed by a unitary matrix. This freedom permits the choice
\begin{equation}
e(-\mathbf qj)=e(\mathbf qj)^* .
\label{eq:choice}
\end{equation}
Two cases have to be distinguished.

\emph{The wavevectors $\mathbf q$ and $-\mathbf q$ are inequivalent.} Choose orthonormal eigenvectors at one member of the pair and define those at the other by \eqref{eq:choice}. Equation \eqref{eq:conj} shows that they are eigenvectors there.

\emph{The wavevectors are equivalent, $2\mathbf q=\mathbf G$.} Then $e^{2\mathrm i\mathbf q\cdot\mathbf R}=1$, so every factor $e^{\mathrm i\mathbf q\cdot\mathbf R}$ is $1$ or $-1$, and $D(\mathbf q)$ is real and symmetric. Its orthonormal eigenvectors can be chosen real. Because $D(-\mathbf q)=D(\mathbf q)$, the same vectors serve at $-\mathbf q$, and \eqref{eq:choice} is satisfied.

\subsection{Two consequences}

\emph{Reversed motion.} Equation \eqref{eq:motion} contains the second time derivative and no first derivative. If $u(t)$ solves it, so does $u(-t)$. Apply this to the real part of \eqref{eq:wave}:
\begin{equation}
\mathrm{Re}\left[e_\mu e^{\mathrm i(\mathbf q\cdot\mathbf R_l+\omega t)}\right]
=\mathrm{Re}\left[e_\mu^*\,e^{\mathrm i(-\mathbf q\cdot\mathbf R_l-\omega t)}\right].
\end{equation}
The reversed motion is a wave with wavevector $-\mathbf q$, polarization vector $e^*$ and unchanged frequency. This is the content of \eqref{eq:even} and \eqref{eq:choice} in the time domain.

\emph{Normal coordinates.} Define
\begin{equation}
Q(\mathbf qj)=\frac{1}{\sqrt{N_c}}\sum_{l\mu}\sqrt{M_\mu}\,e_\mu(\mathbf qj)^*\,u_\mu(l)\,e^{-\mathrm i\mathbf q\cdot\mathbf R_l}.
\end{equation}
For real displacements, conjugation turns $e_\mu(\mathbf qj)^*$ into $e_\mu(\mathbf qj)=e_\mu(-\mathbf qj)^*$ and reverses the exponent. The choice \eqref{eq:choice} therefore implies $Q(\mathbf qj)^*=Q(-\mathbf qj)$.

\subsection{The other phase convention}

Let $\boldsymbol\tau_\kappa$ be the position of atom $\kappa$ in the cell. A second convention uses the phase $e^{\mathrm i\mathbf q\cdot(\mathbf R+\boldsymbol\tau_{\kappa'}-\boldsymbol\tau_\kappa)}$. With the diagonal unitary matrix $S(\mathbf q)$ whose entries are $e^{\mathrm i\mathbf q\cdot\boldsymbol\tau_\kappa}$, the new matrix and its eigenvectors are
\begin{equation}
\tilde D(\mathbf q)=S(\mathbf q)^\dagger D(\mathbf q)S(\mathbf q),\qquad
\tilde e(\mathbf qj)=S(\mathbf q)^\dagger e(\mathbf qj).
\end{equation}
This is a unitary transformation, so $\tilde D$ is Hermitian and has the eigenvalues of $D$. Since $S(-\mathbf q)=S(\mathbf q)^*$, each factor is conjugated when $\mathbf q$ changes sign. Hence $\tilde D(-\mathbf q)=\tilde D(\mathbf q)^*$ and $\tilde e(-\mathbf qj)=\tilde e(\mathbf qj)^*$.

\subsection{Numerical illustration: wurtzite GaN along the polar axis}

In wurtzite GaN every bond parallel to the $c$ axis leads from Ga to N in the same sense, which defines $+c$. Inversion would turn such a bond into one that leads from Ga to N along $-c$. No such bond exists, so the crystal has no inversion centre.

Consider a model in which the atomic planes perpendicular to $c$ move rigidly along $c$. Neighbouring planes are coupled by springs, and the macroscopic electric field is left out. Each plane holds one atom per in-plane cell of area $A=\sqrt3\,a^2/2$. Per such cell, the spring $k_1$ stands for the bond along $+c$ from Ga to N, and $k_2$ for the three slanted bonds from N to the next Ga plane. Successive double planes have the same springs, so the period of the model is $d=c/2$. With the displacements $x_1(l)$ of Ga and $x_2(l)$ of N, the energy is
\begin{equation}
V=\sum_l\left\{\frac{k_1}{2}\left[x_2(l)-x_1(l)\right]^2+\frac{k_2}{2}\left[x_1(l+1)-x_2(l)\right]^2\right\}.
\end{equation}
Differentiation gives $\Phi_{11}(0)=\Phi_{22}(0)=k_1+k_2$, $\Phi_{12}(0)=-k_1$ and $\Phi_{12}(-d)=-k_2$. Let $m_1$ and $m_2$ be the masses of Ga and N, and set $K=k_1+k_2$, $\theta=qd$ and $g(\theta)=k_1+k_2e^{-\mathrm i\theta}$. Then
\begin{equation}
D(q)=\begin{pmatrix}K/m_1&-g/\sqrt{m_1m_2}\\-g^*/\sqrt{m_1m_2}&K/m_2\end{pmatrix}.
\label{eq:chain}
\end{equation}
This matrix is Hermitian, and $g(-\theta)=g(\theta)^*$ gives $D(-q)=D(q)^*$. Its determinant follows from $K^2-|g|^2=4k_1k_2\sin^2(\theta/2)$. With $1/m_r=1/m_1+1/m_2$, the eigenvalues are
\begin{equation}
\lambda_\pm=\frac{K}{2m_r}\pm\sqrt{\frac{K^2}{4m_r^2}-\frac{4k_1k_2}{m_1m_2}\sin^2\frac{\theta}{2}} .
\label{eq:lam}
\end{equation}
They are even in $q$ for any $k_1$ and $k_2$.

For small $\theta$, expansion of the root gives $\lambda_-\to k_s\theta^2/(m_1+m_2)$ with $k_s=k_1k_2/K$. The sound velocity therefore obeys $v^2=k_sd^2/(m_1+m_2)$, and the density is $(m_1+m_2)/(Ad)$. A longitudinal wave along $c$ without piezoelectric coupling has $C_{33}$ equal to density times $v^2$, so $k_s=C_{33}A/d$.

The compiled value is $C_{33}=398$ GPa (Oses 2018). The lattice parameters $a=0.32$ nm and $c=0.52$ nm and the ratio $k_2/k_1=0.6$ are assumed. The masses are $69.723$ amu for Ga and $14.007$ amu for N. These inputs give $k_s=136$ N/m, $k_1=362$ N/m and $k_2=217$ N/m.

Choose $\theta=\pi/3$, which means $q=2\pi/(3c)=4.03$ nm$^{-1}$. Here $2q$ is not a multiple of $2\pi/c$, so $q$ and $-q$ are inequivalent also for the full wurtzite period $c$. Separate diagonalization of \eqref{eq:chain} at the two wavevectors gives the frequencies $\omega/2\pi$:
\begin{center}
\begin{tabular}{lcc}
 & lower branch (THz) & upper branch (THz)\\
$+q$ & 5.059 & 27.05\\
$-q$ & 5.059 & 27.05
\end{tabular}
\end{center}

The polarization vectors show the conjugation. The equation of motion of Ga gives the displacement ratio
\begin{equation}
\frac{x_2(l)}{x_1(l)}=\frac{K-m_1\lambda}{k_1+k_2e^{-\mathrm i\theta}} .
\label{eq:ratio}
\end{equation}
On the lower branch the numerator is positive. Indeed, the characteristic equation $(K/m_1-\lambda)(K/m_2-\lambda)=|g|^2/(m_1m_2)$ has a positive right side because $k_1\ne k_2$. Its two left factors thus have equal signs, and their sum $K/m_r-2\lambda_-$ is positive. The phase of the ratio is then
\begin{equation}
\varphi(\theta)=\arctan\frac{k_2\sin\theta}{k_1+k_2\cos\theta},\qquad \varphi(-\theta)=-\varphi(\theta),
\end{equation}
where $k_1>k_2$ keeps the denominator positive. At $+q$ the modulus of the ratio is $0.912$ and its phase is $21.8$ degrees. With the time factor $e^{-\mathrm i\omega t}$, the N plane reaches its crest $12.0$ fs after the Ga plane of the same cell. At $-q$ the modulus is the same and the phase has the opposite sign, so the N plane reaches its crest earlier by the same time. In this polar model the two waves have equal frequencies and complex conjugate polarization vectors, although no inversion relates them.